# Weibull slopes of charge and time to breakdown under decaying leakage: a numerical check

```python
# Result under test: if all devices carry J(t) = J1*(t/t1)**(-a), 0 < a < 1, at
# constant voltage, and time to breakdown T is Weibull (slope beta, scale eta),
# then charge to breakdown Q is Weibull with slope beta/(1-a) and scale
# Q63 = J1*t1*(eta/t1)**(1-a)/(1-a).
# J: A/cm2, t: s, Q: C/cm2. W = ln(-ln(1-F)) is the Weibull plot ordinate.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, cumulative_trapezoid
from scipy.optimize import brentq
from scipy.stats import kstest, weibull_min

rng = np.random.default_rng(12345)
J1, t1, a, beta, eta = 0.01, 1.0, 0.2, 1.5, 1000.0
beta_Q = beta / (1 - a)


def current(t, decay=a):
    return J1 * (t / t1) ** (-decay)


def charge_formula(t, decay=a):
    return J1 * t1 * (t / t1) ** (1 - decay) / (1 - decay)


def charge_quad(t, J, kink=None):
    """Integral of J from (practically) zero to t, taken in ln t."""
    x = np.log(t)
    points = None if kink is None else [np.log(kink)]
    return quad(lambda y: J(np.exp(y)) * np.exp(y), x - 60, x,
                points=points, epsabs=0, epsrel=1e-10, limit=400)[0]


def charge_of_devices(times, decay=a):
    """Accumulate the current numerically, then read it at each breakdown."""
    x = np.linspace(-60, 14, 74001)
    q = cumulative_trapezoid(current(np.exp(x), decay) * np.exp(x), x, initial=0)
    return np.exp(np.interp(np.log(times), x[1:], np.log(q[1:])))


def fit_slope(sample):
    """Maximum-likelihood Weibull slope."""
    y = np.log(sample)
    y = y - y.mean()

    def score(b):
        w = np.exp(b * y)
        return (w * y).sum() / w.sum() - 1 / b
    return brentq(score, 0.1, 20)


# Charge integral
Q63 = charge_quad(eta, current)
assert abs(Q63 / charge_formula(eta) - 1) < 1e-7

# Random devices: numerical charge, fitted slopes, several decay exponents
N = 20000
T = eta * rng.weibull(beta, N)
slope_T = fit_slope(T)
assert abs(slope_T / beta - 1) < 0.025          # over four standard errors
fits = {}
for decay in (-0.3, 0.2, 0.5):
    fits[decay] = fit_slope(charge_of_devices(T, decay))
    assert abs(fits[decay] / slope_T * (1 - decay) - 1) < 1e-4
    assert abs(fits[decay] / (beta / (1 - decay)) - 1) < 0.025
Q = charge_of_devices(T)
D_right = kstest(Q, weibull_min(beta_Q, scale=charge_formula(eta)).cdf).statistic
D_wrong = kstest(Q, weibull_min(beta, scale=charge_formula(eta)).cdf).statistic
D_limit = 1.95 / np.sqrt(N)                     # about 0.1 % false alarms
assert D_right < D_limit < D_wrong


# Local slopes when the current is not a pure power law
def local_slope_numeric(t, J, kink=None, h=1e-3):
    lo, hi = t * np.exp(-h), t * np.exp(h)
    dlnQ = np.log(charge_quad(hi, J, kink) / charge_quad(lo, J, kink))
    return beta * 2 * h / dlnQ


tau, r, b = 0.1, 0.1, 0.5
t_1pc = eta * (-np.log(0.99)) ** (1 / beta)
slope_plateau = local_slope_numeric(t_1pc, lambda t: current(max(t, tau)), tau)
plateau_formula = beta_Q * (1 - a * (tau / t_1pc) ** (1 - a))
assert abs(slope_plateau / plateau_formula - 1) < 1e-5
slope_silc = local_slope_numeric(
    eta, lambda t: current(t) + r * current(eta) * (t / eta) ** b)
silc_formula = beta * (1 / (1 - a) + r / (1 + b)) / (1 + r)
assert abs(slope_silc / silc_formula - 1) < 1e-5

# Device-to-device spread of the current
M = 200000
lnT = np.log(eta * rng.weibull(beta, M))
z = rng.standard_normal(M)
s = np.pi / np.sqrt(6) / beta
mean_lnT = np.log(eta) - np.euler_gamma / beta
zT = (lnT - mean_lnT) / s


def equivalent_slope(sd):
    return np.pi / np.sqrt(6) / sd


def spread_formula(sigma, rho):
    return np.sqrt(((1 - a) * s) ** 2 + sigma ** 2 + 2 * rho * (1 - a) * s * sigma)


sigma = 0.2
spread_slopes = {}
for rho in (-0.5, 0.0, 0.5):
    dlnJ = sigma * (rho * zT + np.sqrt(1 - rho ** 2) * z)
    sd = np.std(np.log(charge_of_devices(np.exp(lnT))) + dlnJ)
    assert abs(sd / spread_formula(sigma, rho) - 1) < 0.012
    spread_slopes[rho] = equivalent_slope(spread_formula(sigma, rho))
sigma_cross = s * np.sqrt(1 - (1 - a) ** 2)
sd_cross = np.std(np.log(charge_of_devices(np.exp(lnT))) + sigma_cross * z)
assert abs(sd_cross / np.std(lnT) - 1) < 0.012
sigma_a = 0.02
a_dev = a + sigma_a * z
sd_a = np.std((1 - a_dev) * (lnT - np.log(t1)) - np.log(1 - a_dev))
sd_a_formula = np.sqrt(((1 - a) * s) ** 2 + sigma_a ** 2 *
                       (s ** 2 + (mean_lnT - np.log(t1) - 1 / (1 - a)) ** 2))
assert abs(sd_a / sd_a_formula - 1) < 0.012

# Weakest-link area scaling and low failure fractions
R = 100
cells = eta * rng.weibull(beta, (10000, R))
weakest = cells.min(axis=1)
p63 = 1 - np.exp(-1)
area_T, area_Q = R ** (-1 / beta), R ** (-(1 - a) / beta)
assert abs(np.quantile(weakest, p63) / eta / area_T - 1) < 0.04
assert abs(np.quantile(charge_of_devices(weakest), p63) / Q63 / area_Q - 1) < 0.03
F_low = 1e-4
t_low = eta * (-np.log1p(-F_low)) ** (1 / beta)
t_low_wrong = eta * (-np.log1p(-F_low)) ** (1 / beta_Q)
t_low_sample = np.quantile(cells, F_low)
assert abs(t_low_sample / t_low - 1) < 0.3      # only about 100 early failures
assert t_low_wrong > 2 * t_low_sample

# Uncertainty of a fitted slope from a small sample
n_small = 50
small = [fit_slope(eta * rng.weibull(beta, n_small)) for _ in range(1500)]
rel_error = np.std(small) / beta
assert abs(rel_error / (np.sqrt(6) / np.pi / np.sqrt(n_small)) - 1) < 0.15

# Gate stack: fields from continuity of displacement; series drop; heating
V, t_il, t_hk, k_il, k_hk = 2.2, 1.0, 4.0, 3.9, 20.0   # V, nm, nm, -, -
E_il = V / (t_il + t_hk * k_il / k_hk) * 10            # V/nm to MV/cm
E_hk = E_il * k_il / k_hk
assert abs((E_il * t_il + E_hk * t_hk) / 10 - V) < 1e-12
side_um, R_series, kappa_si, T_stress = 10.0, 1000.0, 1.0, 398.0
area = (side_um * 1e-4) ** 2
J_max = current(tau)
V_drop = J_max * area * R_series
heating = J_max * area * V / (4 * kappa_si * np.sqrt(area / np.pi))
electrons = Q63 / const.e * 1e-16                     # per square angstrom

print("INPUTS (illustrative values for HfO2/SiO2)")
print(f"HfO2, SiO2 thickness: {t_hk:.1f}, {t_il:.1f} nm")
print(f"relative permittivity HfO2, SiO2: {k_hk:.1f}, {k_il:.1f}")
print(f"voltage across stack: {V:.1f} V; temperature: {T_stress:.0f} K")
print(f"J1 at t1 = {t1:.0f} s: {J1:.3f} A/cm2; decay exponent a: {a:.2f}")
print(f"time slope beta: {beta:.3f}; time scale eta: {eta:.0f} s")
print("RESULTS")
print(f"field in SiO2, HfO2: {E_il:.2f}, {E_hk:.2f} MV/cm")
print(f"J at eta: {current(eta):.5f} A/cm2")
print(f"charge scale Q63: {Q63:.3f} C/cm2 = {electrons:.0f} electrons/angstrom2")
print(f"factor 1/(1-a): {1/(1-a):.4f}; charge slope beta_Q: {beta_Q:.4f}")
for F in (0.01, 0.5):
    tF = eta * (-np.log(1 - F)) ** (1 / beta)
    print(f"F = {F:.2f}: time {tF:.1f} s, charge {charge_quad(tF, current):.4f} C/cm2")
print(f"SIMULATION, {N} devices: fitted time slope {slope_T:.4f}")
for decay, value in fits.items():
    print(f"a = {decay:.1f}: fitted charge slope {value:.4f}, "
          f"ratio to time slope {value/slope_T:.4f}")
print(f"largest CDF distance, slope beta_Q: {D_right:.4f}; slope beta: {D_wrong:.4f}")
print(f"acceptance limit for that distance: {D_limit:.4f}")
print(f"AREA x{R}: T63 factor {area_T:.4f}, Q63 factor {area_Q:.4f}")
print(f"time at F = {F_low:.0e}: correct {t_low:.2f} s, with beta_Q {t_low_wrong:.2f} s")
print(f"lifetime overestimate by wrong slope: factor {t_low_wrong/t_low:.2f}")
print("NEGLECTED EFFECTS")
print(f"plateau before {tau:.1f} s: local charge slope at F = 0.01: {slope_plateau:.4f}")
print(f"added current, r = {r:.1f} at eta, growth b = {b:.1f}: slope {slope_silc:.4f}")
print(f"standard deviation of ln T: {s:.4f}")
for rho, value in spread_slopes.items():
    print(f"sd(ln J1) = {sigma:.1f}, correlation {rho:+.1f}: "
          f"equivalent charge slope {value:.4f}")
print(f"uncorrelated sd(ln J1) at which the equivalent charge slope equals beta: {sigma_cross:.4f}")
print(f"sd(a) = {sigma_a:.2f}: equivalent charge slope "
      f"{equivalent_slope(sd_a_formula):.4f}")
print(f"relative error of slope from {n_small} devices: {100*rel_error:.1f} %")
print(f"device side: {side_um:.0f} um; series resistance: {R_series:.0f} ohm")
print(f"largest J (plateau): {J_max:.5f} A/cm2; series drop: {V_drop:.2e} V")
print(f"Si thermal conductivity (rough): {kappa_si:.1f} W/(cm K)")
print(f"self-heating: {heating:.1e} K")
print("all good")
```

Printed output:

```
INPUTS (illustrative values for HfO2/SiO2)
HfO2, SiO2 thickness: 4.0, 1.0 nm
relative permittivity HfO2, SiO2: 20.0, 3.9
voltage across stack: 2.2 V; temperature: 398 K
J1 at t1 = 1 s: 0.010 A/cm2; decay exponent a: 0.20
time slope beta: 1.500; time scale eta: 1000 s
RESULTS
field in SiO2, HfO2: 12.36, 2.41 MV/cm
J at eta: 0.00251 A/cm2
charge scale Q63: 3.140 C/cm2 = 1960 electrons/angstrom2
factor 1/(1-a): 1.2500; charge slope beta_Q: 1.8750
F = 0.01: time 46.6 s, charge 0.2700 C/cm2
F = 0.50: time 783.2 s, charge 2.5824 C/cm2
SIMULATION, 20000 devices: fitted time slope 1.4910
a = -0.3: fitted charge slope 1.1470, ratio to time slope 0.7692
a = 0.2: fitted charge slope 1.8638, ratio to time slope 1.2500
a = 0.5: fitted charge slope 2.9821, ratio to time slope 2.0000
largest CDF distance, slope beta_Q: 0.0060; slope beta: 0.0607
acceptance limit for that distance: 0.0138
AREA x100: T63 factor 0.0464, Q63 factor 0.0858
time at F = 1e-04: correct 2.15 s, with beta_Q 7.36 s
lifetime overestimate by wrong slope: factor 3.41
NEGLECTED EFFECTS
plateau before 0.1 s: local charge slope at F = 0.01: 1.8722
added current, r = 0.1 at eta, growth b = 0.5: slope 1.7955
standard deviation of ln T: 0.8550
sd(ln J1) = 0.2, correlation -0.5: equivalent charge slope 2.1054
sd(ln J1) = 0.2, correlation +0.0: equivalent charge slope 1.7997
sd(ln J1) = 0.2, correlation +0.5: equivalent charge slope 1.5973
uncorrelated sd(ln J1) at which the equivalent charge slope equals beta: 0.5130
sd(a) = 0.02: equivalent charge slope 1.8525
relative error of slope from 50 devices: 11.8 %
device side: 10 um; series resistance: 1000 ohm
largest J (plateau): 0.01585 A/cm2; series drop: 1.58e-05 V
Si thermal conductivity (rough): 1.0 W/(cm K)
self-heating: 1.5e-05 K
all good
```
